**Fermi-Dirac smearing errors in E, F and their average**

At fixed electron number and for a smooth density of states g, the energy E and free energy F = E − σS deviate from the zero-smearing energy E₀ by +(π²/6)gσ² and −(π²/6)gσ² at leading order, so (E+F)/2 has an error of order σ⁴. Here σ = k_BT is the smearing width, S is the entropy in units of k_B, and g is taken at the Fermi level. The program computes number, energy and entropy from Fermi-Dirac occupations, finds the chemical potential numerically, and asserts agreement with the expansion for the free-electron gas and for a second smooth spectrum. It also asserts the Sommerfeld moments, the relation between S and the slope of F, the quadratic error that the average keeps at fixed chemical potential when energies are measured from the band bottom, and the formulas for a two-level system with a gap. For a free-electron metal with r_s = 3 bohr and σ = 0.5 eV, the output shows errors of 109.4, −110.3 and −0.47 meV per electron for E, F and their average. An error of 1 meV per electron is reached at σ = 0.0475 eV for E or F alone and at 0.599 eV for the average. In the two-level system the average is worse than F once the gap exceeds about 6.14σ.

## Numerical verification

```python
"""
Fermi-Dirac smearing of width sigma = k_B T at fixed electron number N.
Result under test, with g the density of states at the Fermi level:
    E - E0 = +(pi^2/6) g sigma^2 + O(sigma^4)
    F - E0 = -(pi^2/6) g sigma^2 + O(sigma^4),   F = E - sigma*S
    (E+F)/2 - E0 = -f4 sigma^4 + ...
    f4 = pi^4 [ g'^2/(72 g) - 7 g''/360 ]
Free-electron gas, per electron, t = sigma/eF:
    E, F: +-(pi^2/4) eF t^2 ;   mean: -(pi^4/80) eF t^4
E0 is the energy at sigma = 0, S the entropy in units of k_B, mu the
chemical potential. Thermal quantities are summed from their definitions.
"""
import numpy as np
from scipy.constants import physical_constants
from scipy.integrate import quad
from scipy.optimize import brentq
from scipy.special import expit, xlogy

pi = np.pi


def thermal_sums(levels, weights, mu, sigma):
    """Number, energy and entropy from Fermi-Dirac occupations."""
    x = (levels - mu) / sigma
    occ, hole = expit(-x), expit(x)
    entropy = -(xlogy(occ, occ) + xlogy(hole, hole))
    return (np.sum(weights * occ), np.sum(weights * levels * occ),
            np.sum(weights * entropy))


def fixed_number(levels, weights, number, sigma, bracket):
    """Return mu, E, F, S at fixed electron number."""
    def excess(mu):
        return thermal_sums(levels, weights, mu, sigma)[0] - number
    mu = brentq(excess, bracket[0], bracket[1], xtol=1e-15, rtol=1e-14)
    _, energy, entropy = thermal_sums(levels, weights, mu, sigma)
    return mu, energy, energy - sigma * entropy, entropy


# Moments of the thermal window -df/dx
def window(x):
    return expit(x) * expit(-x)


moment2 = 2 * quad(lambda x: x**2 * window(x), 0, 60, epsabs=1e-11)[0]
moment4 = 2 * quad(lambda x: x**4 * window(x), 0, 60, epsabs=1e-11)[0]
assert abs(moment2 - pi**2 / 3) < 1e-8
assert abs(moment4 - 7 * pi**4 / 15) < 1e-7

# Free-electron gas per electron, energies in eF, wave numbers in kF
k = np.linspace(0.0, 4.0, 8001)
gas_levels = k**2
gas_weights = 3 * k**2 * (k[1] - k[0])
gas_weights[-1] *= 0.5
gas_E0 = 3 / 5


def gas(t):
    return fixed_number(gas_levels, gas_weights, 1.0, t, (0.0, 1.5))


def gas_errors(t):
    """Deviations of E, F and their mean from E0, in units of eF."""
    _, energy, free, _ = gas(t)
    return np.array([energy - gas_E0, free - gas_E0,
                     (energy + free) / 2 - gas_E0])


def gas_formula(t):
    return np.array([pi**2 / 4 * t**2, -pi**2 / 4 * t**2,
                     -pi**4 / 80 * t**4])


for t in (0.01, 0.02, 0.04):
    relative = np.abs(gas_errors(t) / gas_formula(t) - 1)
    # next orders of the expansion are relative corrections of order t^2
    assert np.all(relative < np.array([2, 1, 10]) * t**2 + 1e-5)
t_test = 0.02
gas_coeff = gas_errors(t_test) / np.array([t_test**2, t_test**2, t_test**4])

# Entropy is minus the derivative of F with respect to sigma at fixed N
t_mid, dt = 0.05, 1e-3
slope = (gas(t_mid + dt)[2] - gas(t_mid - dt)[2]) / (2 * dt)
assert abs(gas(t_mid)[3] + slope) < 1e-5

# At fixed mu, with energies measured from the band bottom, the average
# keeps a quadratic error (pi^2/6) mu g' sigma^2. This term depends on the
# zero of energy and vanishes when energies are measured from mu.
_, e_mu, s_mu = thermal_sums(gas_levels, gas_weights, 1.0, t_test)
fixed_mu_coeff = (e_mu - t_test * s_mu / 2 - gas_E0) / t_test**2
fixed_mu_formula = pi**2 / 6 * 3 / 4
assert abs(fixed_mu_coeff / fixed_mu_formula - 1) < 0.01

# A second smooth spectrum, to test the general coefficients


def dos(e):
    return 2 + np.sin(1.5 * e) + e**2


mu0, s2 = 0.1, 0.015
nodes, gauss = np.polynomial.legendre.leggauss(500)
band_weights = gauss * dos(nodes)
band_N = quad(dos, -1, mu0, epsabs=1e-14, epsrel=1e-14)[0]
band_E0 = quad(lambda e: e * dos(e), -1, mu0,
               epsabs=1e-14, epsrel=1e-14)[0]
g0 = dos(mu0)
g1 = 1.5 * np.cos(1.5 * mu0) + 2 * mu0
g2 = -2.25 * np.sin(1.5 * mu0) + 2
f4 = pi**4 * (g1**2 / (72 * g0) - 7 * g2 / 360)
mu_b, E_b, F_b, _ = fixed_number(nodes, band_weights, band_N, s2,
                                 (-0.5, 0.6))
band_quadratic = np.array([E_b - band_E0, F_b - band_E0]) / s2**2
band_quartic = ((E_b + F_b) / 2 - band_E0) / s2**4
band_shift = (mu_b - mu0) / s2**2
assert abs(band_quadratic[0] / (pi**2 * g0 / 6) - 1) < 0.01
assert abs(band_quadratic[1] / (-pi**2 * g0 / 6) - 1) < 0.01
assert abs(band_quartic / (-f4) - 1) < 0.02
assert abs(band_shift / (-pi**2 * g1 / (6 * g0)) - 1) < 0.01

# Two levels with a gap, one electron: no quadratic law


def gap_errors(gap, sigma):
    pair = np.array([-gap / 2, gap / 2])
    _, energy, free, _ = fixed_number(pair, np.ones(2), 1.0, sigma,
                                      (-0.3 * gap, 0.25 * gap))
    return np.array([energy + gap / 2, free + gap / 2,
                     (energy + free) / 2 + gap / 2])


def gap_formula(gap, sigma):
    e_dev = gap / (np.exp(gap / (2 * sigma)) + 1)
    f_dev = -2 * sigma * np.log1p(np.exp(-gap / (2 * sigma)))
    return np.array([e_dev, f_dev, (e_dev + f_dev) / 2])


gap, gap_sigma = 1.0, 0.1
gap_numeric = gap_errors(gap, gap_sigma)
assert np.allclose(gap_numeric, gap_formula(gap, gap_sigma),
                   rtol=1e-8, atol=1e-12)
assert abs(gap_numeric[2]) > abs(gap_numeric[1])


def mean_minus_free(ratio):
    d = gap_errors(ratio * gap_sigma, gap_sigma)
    return abs(d[2]) - abs(d[1])


crossing = brentq(mean_minus_free, 4.0, 10.0)
assert mean_minus_free(crossing - 0.5) < 0 < mean_minus_free(crossing + 0.5)

# Worked example: free-electron metal with a round density parameter
hartree = physical_constants["Hartree energy in eV"][0]
k_boltzmann = physical_constants["Boltzmann constant in eV/K"][0]
r_s = 3.0
eF = 0.5 * (9 * pi / 4)**(2 / 3) / r_s**2 * hartree

print(f"density parameter r_s = {r_s:.1f} bohr")
print(f"Fermi energy eF = {eF:.4f} eV")
print(f"E0 per electron = {gas_E0 * eF:.4f} eV")
print(f"g(eF) per electron = {1.5 / eF:.4f} 1/eV")
print(f"temperature for sigma = 0.1 eV: {0.1 / k_boltzmann:.0f} K")
print(f"window moments: x^2 {moment2:.6f}, x^4 {moment4:.6f}")
print(f"gas coefficients from sums at t = {t_test} (units of eF):")
print(f"  E/t^2 {gas_coeff[0]:.4f}, F/t^2 {gas_coeff[1]:.4f}, "
      f"mean/t^4 {gas_coeff[2]:.4f}")
print(f"  formulas: pi^2/4 = {pi**2 / 4:.4f}, "
      f"-pi^4/80 = {-pi**4 / 80:.4f}")
print("errors in meV per electron: E, F, (E+F)/2")
for sigma in (0.1, 0.2, 0.5, 1.0):
    t = sigma / eF
    numeric = 1000 * eF * gas_errors(t)
    formula = 1000 * eF * gas_formula(t)
    assert numeric[0] > 0 > numeric[1]
    assert abs(numeric[2]) < min(abs(numeric[0]), abs(numeric[1]))
    print(f"sigma = {sigma:.1f} eV, t = {t:.5f}")
    print("  sums:    " + ", ".join(f"{v:.4g}" for v in numeric))
    print("  formula: " + ", ".join(f"{v:.4g}" for v in formula))

# Largest smearing for a tolerated error per electron
delta = 1e-3
brackets = ((0.01, 0.2), (0.01, 0.2), (0.2, 1.2))
widths = []
for index, (low, high) in enumerate(brackets):
    widths.append(brentq(
        lambda s: eF * abs(gas_errors(s / eF)[index]) - delta, low, high))
width_single = 2 / pi * np.sqrt(eF * delta)
width_mean = (80 * delta * eF**3 / pi**4)**0.25
assert abs(widths[0] / width_single - 1) < 0.01
assert abs(widths[1] / width_single - 1) < 0.01
assert abs(widths[2] / width_mean - 1) < 0.05
print(f"largest sigma for error {1000 * delta:.0f} meV per electron:")
print(f"  sums: E {widths[0]:.4f}, F {widths[1]:.4f}, "
      f"mean {widths[2]:.4f} eV")
print(f"  formula: E or F {width_single:.4f}, mean {width_mean:.4f} eV")
print(f"  gain in width, mean over F (sums): {widths[2] / widths[1]:.1f}")

print(f"fixed mu, gas: mean error/t^2 = {fixed_mu_coeff:.4f} eF, "
      f"formula {fixed_mu_formula:.4f}")
print(f"second spectrum (dimensionless), sigma = {s2}:")
print(f"  g {g0:.4f}, g' {g1:.4f}, g'' {g2:.4f}")
print(f"  E, F over sigma^2: {band_quadratic[0]:.4f}, "
      f"{band_quadratic[1]:.4f}; formula +-{pi**2 * g0 / 6:.4f}")
print(f"  mean over sigma^4: {band_quartic:.4f}; formula {-f4:.4f}")
print(f"  mu shift over sigma^2: {band_shift:.4f}; "
      f"formula {-pi**2 * g1 / (6 * g0):.4f}")
print(f"two levels, gap {gap:.1f} eV, sigma {gap_sigma:.1f} eV, "
      "errors in meV:")
print("  E, F, mean: " + ", ".join(f"{1000 * v:.3f}" for v in gap_numeric))
print(f"  mean is worse than F for gap/sigma above {crossing:.2f}")
print("success")
```

Printed output:

```
density parameter r_s = 3.0 bohr
Fermi energy eF = 5.5680 eV
E0 per electron = 3.3408 eV
g(eF) per electron = 0.2694 1/eV
temperature for sigma = 0.1 eV: 1160 K
window moments: x^2 3.289868, x^4 45.457576
gas coefficients from sums at t = 0.02 (units of eF):
  E/t^2 2.4659, F/t^2 -2.4669, mean/t^4 -1.2208
  formulas: pi^2/4 = 2.4674, -pi^4/80 = -1.2176
errors in meV per electron: E, F, (E+F)/2
sigma = 0.1 eV, t = 0.01796
  sums:    4.429, -4.431, -0.0007068
  formula: 4.431, -4.431, -0.0007054
sigma = 0.2 eV, t = 0.03592
  sums:    17.69, -17.71, -0.01138
  formula: 17.73, -17.73, -0.01129
sigma = 0.5 eV, t = 0.08980
  sums:    109.4, -110.3, -0.4698
  formula: 110.8, -110.8, -0.4408
sigma = 1.0 eV, t = 0.17960
  sums:    417.5, -435.1, -8.799
  formula: 443.1, -443.1, -7.054
largest sigma for error 1 meV per electron:
  sums: E 0.0475, F 0.0475, mean 0.5989 eV
  formula: E or F 0.0475, mean 0.6136 eV
  gain in width, mean over F (sums): 12.6
fixed mu, gas: mean error/t^2 = 1.2338 eF, formula 1.2337
second spectrum (dimensionless), sigma = 0.015:
  g 2.1594, g' 1.6832, g'' 1.6638
  E, F over sigma^2: 3.5531, -3.5524; formula +-3.5521
  mean over sigma^4: 1.3814; formula 1.3764
  mu shift over sigma^2: -1.2813; formula -1.2821
two levels, gap 1.0 eV, sigma 0.1 eV, errors in meV:
  E, F, mean: 6.693, -1.343, 2.675
  mean is worse than F for gap/sigma above 6.14
success
```
